# Error-Function Dopant Profile at a Straight Opaque Implantation Mask Edge: a program that tests the result

```python
"""
Result under test: for an opaque mask at x < 0 and an open window at x > 0,
    C(x,z) / C_open(z) = [1 + erf(x / (sqrt(2) sigma))] / 2,
which equals one half at the mask edge x = 0.
C: dopant concentration; C_open: its value in a wide open area at equal depth;
sigma: standard deviation of lateral displacement along one axis.
The reference side sums a two-dimensional point response over entry points.
Lengths are in nm; concentrations are in cm^-3 unless labelled otherwise.
"""
import numpy as np
from scipy import sparse
from scipy.optimize import brentq
from scipy.sparse.linalg import expm_multiply
from scipy.special import erf, erfinv


def gaussian_response(r2, sigma):
    return np.exp(-r2 / (2 * sigma**2)) / (2 * np.pi * sigma**2)


def heavy_tail_response(r2, sigma):
    # Normalized in the plane, with variance sigma^2 along each axis.
    b2 = 4 * sigma**2
    return 3 / (np.pi * b2) * (1 + r2 / b2)**-4


def summed_fraction(x, sigma, left=0.0, right=np.inf, shift=0.0,
                    response=gaussian_response, reach=9.0, order=100):
    """Integrate the point response over entry points left < x' < right."""
    nodes, weights = np.polynomial.legendre.leggauss(order)
    center = x - shift
    low = max(left, center - reach * sigma)
    high = min(right, center + reach * sigma)
    if high <= low:
        return 0.0
    entry_x = 0.5 * (high + low) + 0.5 * (high - low) * nodes
    weight_x = 0.5 * (high - low) * weights
    entry_y = reach * sigma * nodes
    weight_y = reach * sigma * weights
    r2 = (center - entry_x[:, None])**2 + entry_y[None, :]**2
    return float(weight_x @ response(r2, sigma) @ weight_y)


def edge_formula(x, sigma):
    return 0.5 * (1 + erf(x / (np.sqrt(2) * sigma)))


fluence = 1e14             # cm^-2
mean_depth = 100.0         # nm
depth_sigma = 35.0         # nm
sigma = 30.0               # nm
background = 1e17          # cm^-3
diffusion_product = 200.0  # D times t, nm^2
displacement = 10.0        # nm, towards the window
nm_in_cm = 1e-7

# Profile for several lateral spreads, and normalization in an open area.
largest_error = 0.0
for trial_sigma in (20.0, 30.0, 45.0):
    for x in np.linspace(-120, 120, 17):
        error = abs(summed_fraction(x, trial_sigma)
                    - edge_formula(x, trial_sigma))
        largest_error = max(largest_error, error)
    assert abs(summed_fraction(0, trial_sigma) - 0.5) < 1e-9
    assert abs(summed_fraction(0, trial_sigma, left=-np.inf) - 1) < 1e-9
assert largest_error < 1e-9

# Evenness fixes the edge value, but equal variance does not fix the tail.
heavy_edge = summed_fraction(0, sigma, response=heavy_tail_response,
                             reach=40, order=400)
heavy_tail = summed_fraction(-3 * sigma, sigma, response=heavy_tail_response,
                             reach=40, order=400)
gaussian_tail = edge_formula(-3 * sigma, sigma)
assert abs(heavy_edge - 0.5) < 1e-6
assert heavy_tail > 2 * gaussian_tail

# A displaced response no longer gives one half at the edge.
shifted_edge = edge_formula(-displacement, sigma)
assert abs(summed_fraction(0, sigma, shift=displacement)
           - shifted_edge) < 1e-9
assert abs(shifted_edge - 0.5) > 0.1

# Edge slope and 10-90 percent width.
slope = 1 / (np.sqrt(2 * np.pi) * sigma)
step = 0.5
numerical_slope = (summed_fraction(step, sigma)
                   - summed_fraction(-step, sigma)) / (2 * step)
assert abs(numerical_slope / slope - 1) < 1e-4
width = 2 * np.sqrt(2) * sigma * erfinv(0.8)
x10 = brentq(lambda x: summed_fraction(x, sigma) - 0.1, -150, 150)
x90 = brentq(lambda x: summed_fraction(x, sigma) - 0.9, -150, 150)
assert abs((x90 - x10) - width) < 1e-6

# Dopant under the mask and the equal deficit in the window.
equivalent_length = sigma / np.sqrt(2 * np.pi)
nodes, weights = np.polynomial.legendre.leggauss(60)
distance = 4 * sigma * (nodes + 1)
distance_weights = 4 * sigma * weights
under_mask = sum(w * summed_fraction(-x, sigma)
                 for x, w in zip(distance, distance_weights))
window_deficit = sum(w * (1 - summed_fraction(x, sigma))
                     for x, w in zip(distance, distance_weights))
assert abs(under_mask - equivalent_length) < 1e-6
assert abs(window_deficit - equivalent_length) < 1e-6

# Windows of finite width: values at an edge and at the center.
window_rows = []
for window in (30.0, 60.0, 90.0, 180.0):
    for x in (-20.0, 0.0, window / 2, window):
        predicted = 0.5 * (erf(x / (np.sqrt(2) * sigma))
                           + erf((window - x) / (np.sqrt(2) * sigma)))
        assert abs(summed_fraction(x, sigma, right=window) - predicted) < 1e-9
    at_edge = 0.5 * erf(window / (np.sqrt(2) * sigma))
    at_center = erf(window / (2 * np.sqrt(2) * sigma))
    assert abs(summed_fraction(0, sigma, right=window) - at_edge) < 1e-9
    assert abs(summed_fraction(window / 2, sigma, right=window)
               - at_center) < 1e-9
    window_rows.append((window, at_edge, at_center))

# Background contour at the mean depth.
open_peak = fluence / (np.sqrt(2 * np.pi) * depth_sigma * nm_in_cm)
contour = -np.sqrt(2) * sigma * erfinv(1 - 2 * background / open_peak)
numerical_contour = brentq(
    lambda x: open_peak * summed_fraction(x, sigma) / background - 1,
    -150, 0)
assert abs(contour - numerical_contour) < 1e-6

# Two-dimensional diffusion with no flux through the target surface.
spacing = 5.0
x_grid = np.linspace(-240, 240, 97)
z_grid = (np.arange(80) + 0.5) * spacing


def no_flux_laplacian(size):
    diagonal = -2 * np.ones(size)
    diagonal[[0, -1]] = -1
    neighbors = np.ones(size - 1)
    return sparse.diags([neighbors, diagonal, neighbors], [-1, 0, 1],
                        format="csr") / spacing**2


laplacian = (sparse.kron(no_flux_laplacian(x_grid.size),
                         sparse.eye(z_grid.size))
             + sparse.kron(sparse.eye(x_grid.size),
                           no_flux_laplacian(z_grid.size))).tocsr()
depth_profile = np.exp(-(z_grid - mean_depth)**2 / (2 * depth_sigma**2))
lateral_start = np.array([summed_fraction(x, sigma) for x in x_grid])
start = np.outer(lateral_start, depth_profile)
annealed = expm_multiply(diffusion_product * laplacian,
                         start.ravel()).reshape(start.shape)
annealed_sigma = np.sqrt(sigma**2 + 2 * diffusion_product)
used_depths = z_grid < 300
annealed_fraction = annealed[:, used_depths] / annealed[-1, used_depths]
annealed_prediction = edge_formula(x_grid, annealed_sigma)
anneal_error = np.max(np.abs(annealed_fraction
                             - annealed_prediction[:, None]))
# The tolerance allows for the second-order grid error of diffusion.
assert anneal_error < 5e-4
unchanged_error = np.max(np.abs(annealed_fraction
                                - edge_formula(x_grid, sigma)[:, None]))
assert unchanged_error > 0.01
edge_index = int(np.argmin(np.abs(x_grid)))
assert np.max(np.abs(annealed_fraction[edge_index] - 0.5)) < 1e-6

print(f"Fluence: {fluence:.3e} cm^-2")
print(f"Mean depth: {mean_depth:.1f} nm")
print(f"Depth standard deviation: {depth_sigma:.1f} nm")
print(f"Lateral standard deviation sigma: {sigma:.1f} nm")
print(f"Open-area concentration at mean depth: {open_peak:.4e} cm^-3")
print(f"Edge concentration at mean depth: {open_peak / 2:.4e} cm^-3")
print(f"Same edge concentration: {open_peak / 2 * nm_in_cm**3:.4e} nm^-3")
print("Profile at mean depth: x (nm), C/C_open, C (cm^-3)")
for x in (-90.0, -60.0, -30.0, 0.0, 30.0, 60.0, 90.0):
    fraction = edge_formula(x, sigma)
    print(f"  {x:6.1f}  {fraction:.5f}  {fraction * open_peak:.4e}")
print(f"Largest quadrature-formula difference: {largest_error:.1e}")
print(f"Edge slope of C/C_open: {slope:.6f} nm^-1")
print(f"10-90 percent width: {width:.3f} nm")
print(f"Under-mask integral of C/C_open: {under_mask:.4f} nm")
print(f"Window deficit of C/C_open: {window_deficit:.4f} nm")
print(f"Background concentration: {background:.3e} cm^-3")
print(f"Background contour position: {contour:.3f} nm")
print("Finite window: width (nm), edge C/C_open, center C/C_open")
for window, at_edge, at_center in window_rows:
    print(f"  {window:6.1f}  {at_edge:.5f}  {at_center:.5f}")
print(f"Heavy-tail response, edge C/C_open: {heavy_edge:.6f}")
print(f"Heavy-tail response at x = -3 sigma: {heavy_tail:.6f}")
print(f"Gaussian response at x = -3 sigma: {gaussian_tail:.6f}")
print(f"Mean displacement towards window: {displacement:.1f} nm")
print(f"Displaced response, edge C/C_open: {shifted_edge:.5f}")
print(f"Anneal D times t: {diffusion_product:.1f} nm^2")
print(f"Annealed lateral sigma: {annealed_sigma:.3f} nm")
annealed_width = 2 * np.sqrt(2) * annealed_sigma * erfinv(0.8)
print(f"Annealed 10-90 percent width: {annealed_width:.3f} nm")
mean_index = int(np.argmin(np.abs(z_grid - mean_depth)))
print("Annealed edge C/C_open from diffusion grid: "
      f"{annealed_fraction[edge_index, mean_index]:.6f}")
print("Annealed C/C_open at x = -60 nm, formula: "
      f"{edge_formula(-60.0, annealed_sigma):.5f}")
print(f"Largest annealed grid-formula difference: {anneal_error:.1e}")
print("all assertions hold")
```

Running it gives:

```
Fluence: 1.000e+14 cm^-2
Mean depth: 100.0 nm
Depth standard deviation: 35.0 nm
Lateral standard deviation sigma: 30.0 nm
Open-area concentration at mean depth: 1.1398e+19 cm^-3
Edge concentration at mean depth: 5.6992e+18 cm^-3
Same edge concentration: 5.6992e-03 nm^-3
Profile at mean depth: x (nm), C/C_open, C (cm^-3)
   -90.0  0.00135  1.5387e+16
   -60.0  0.02275  2.5931e+17
   -30.0  0.15866  1.8084e+18
     0.0  0.50000  5.6992e+18
    30.0  0.84134  9.5899e+18
    60.0  0.97725  1.1139e+19
    90.0  0.99865  1.1383e+19
Largest quadrature-formula difference: 8.9e-16
Edge slope of C/C_open: 0.013298 nm^-1
10-90 percent width: 76.893 nm
Under-mask integral of C/C_open: 11.9683 nm
Window deficit of C/C_open: 11.9683 nm
Background concentration: 1.000e+17 cm^-3
Background contour position: -71.252 nm
Finite window: width (nm), edge C/C_open, center C/C_open
    30.0  0.34134  0.38292
    60.0  0.47725  0.68269
    90.0  0.49865  0.86639
   180.0  0.50000  0.99730
Heavy-tail response, edge C/C_open: 0.500000
Heavy-tail response at x = -3 sigma: 0.005201
Gaussian response at x = -3 sigma: 0.001350
Mean displacement towards window: 10.0 nm
Displaced response, edge C/C_open: 0.36944
Anneal D times t: 200.0 nm^2
Annealed lateral sigma: 36.056 nm
Annealed 10-90 percent width: 92.414 nm
Annealed edge C/C_open from diffusion grid: 0.500000
Annealed C/C_open at x = -60 nm, formula: 0.04805
Largest annealed grid-formula difference: 1.4e-04
all assertions hold
```
